Time Lag of Oxygen Permeation Through a 100 nm Silica Film

**Problem**

A silica film of thickness L = 100 nm contains no dissolved oxygen. At time t = 0 one face is exposed to dry O2 at 760 Torr and 1000 °C, while the other face is kept free of O2. Oxygen dissolves as intact molecules and diffuses through the network. For its diffusivity take an Arrhenius law, with parameters chosen here as a rough model of fused silica:

D = D0 exp(−E/kT), D0 = 2.7 × 10⁻⁴ cm²/s, E = 1.17 eV.

(a) The amount of O2 that has left the far face approaches a straight line in time. Find where this line, extended backwards, meets the time axis. This intercept is the time lag t_L.

(b) Estimate t_L for the film, and judge how firm the estimate is.

(c) In the oxidation of silicon the far face is not kept empty: O2 is consumed there at a finite rate. How does this change the lag, and does the oxide grow noticeably in the meantime?

**Solution of (a): the lag from the missing flux**

Let x run from the exposed face, x = 0, to the far face, x = L. Let c(x,t) be the concentration of dissolved O2. Assume that D is constant, that no O2 is trapped, and that the exposed face reaches its equilibrium concentration c0 at once. Then

∂c/∂t = D ∂²c/∂x², c(0,t) = c0, c(L,t) = 0, c(x,0) = 0.

After a long time the left side vanishes. The steady profile c_s is then a straight line between the two boundary values, and the steady flux J_s follows from Fick's law:

c_s(x) = c0(1 − x/L), J_s = −D dc_s/dx = D c0/L.

Let J(t) be the flux leaving at x = L. The amount that has left per unit area is

Q(t) = ∫₀ᵗ J dt′ = J_s t − ∫₀ᵗ (J_s − J) dt′.

If J approaches J_s fast enough, the last integral tends to a constant. Q then approaches the line J_s(t − t_L), with

t_L = ∫₀^∞ (1 − J/J_s) dt.

The lag is therefore the total flux missing during the start-up, divided by the steady flux. It is not the arrival time of the first molecules, since some O2 leaves the film before t_L.

To find the missing flux, introduce the deficit u = c_s − c. Since c_s is constant in time and has no curvature, u obeys the same diffusion equation as c. It vanishes at both faces for t > 0, and it starts as u(x,0) = c_s(x). Now integrate the deficit over all time:

w(x) = ∫₀^∞ u(x,t) dt.

Integrating ∂u/∂t = D ∂²u/∂x² over time gives u(x,∞) − u(x,0) on the left and D w″ on the right. The deficit dies out, as the series below shows, so

D w″ = −c0(1 − x/L), w(0) = w(L) = 0.

The time-dependent problem has become an ordinary differential equation. One integration, with a constant a, gives

D w′ = a − c0[x − x²/(2L)].

A second integration, using w(0) = 0, gives

D w = a x − c0[x²/2 − x³/(6L)].

The condition w(L) = 0 fixes the constant:

a L = c0 L²(1/2 − 1/6) = c0 L²/3, so a = c0 L/3.

At the far face J_s − J = −D ∂c_s/∂x + D ∂c/∂x = −D ∂u/∂x. The missing amount is the time integral of this expression:

∫₀^∞ (J_s − J) dt = −D w′(L) = −c0 L/3 + c0 L/2 = c0 L/6.

Division by J_s = D c0/L gives

t_L = L²/(6D).

The concentration c0 has cancelled. The solubility of O2 sets how much permeates but has no influence on the lag, as long as the diffusion equation and the conditions at both faces are linear in the concentration.

A balance of molecules confirms the factors. At the entrance the flux exceeds J_s by D ∂u/∂x, which adds up over time to D w′(0) = a = c0 L/3. The exit falls short by c0 L/6. Together these make c0 L/2, which is the amount of O2 stored under the straight steady profile.

**How the flux approaches its steady value**

The deficit vanishes at both faces, so it can be expanded in sine functions, each of which decays at its own rate:

u = Σ A_n sin(nπx/L) exp(−n²π²Dt/L²), n = 1, 2, 3, …

The coefficients follow from the initial deficit:

A_n = (2/L) ∫₀^L c0(1 − x/L) sin(nπx/L) dx.

Integrate by parts. The boundary term gives L/(nπ), and the remaining integral of cos(nπx/L) over the film is zero. Hence A_n = 2c0/(nπ). Differentiating u at x = L, where cos(nπ) = (−1)ⁿ, and using J = J_s + D ∂u/∂x gives

J/J_s = 1 + 2 Σ (−1)ⁿ exp(−n²π²Dt/L²).

At t = t_L the exponent of the first term is −π²/6 = −1.645, and that of the second is four times as large. The flux is then

J/J_s ≈ 1 − 2(0.193) + 2(0.0014) ≈ 0.62.

So at one lag the exit flux has already reached 62 % of its final value, and at three lags it has reached 98.6 %. The lag thus sets the time scale of the start-up, which is nearly complete after three lags.

**Solution of (b): the number**

At 1000 °C the absolute temperature is T = 1273 K and kT = 0.1097 eV. Then

E/kT = 1.17/0.1097 = 10.66, exp(−10.66) = 2.34 × 10⁻⁵,

D = (2.7 × 10⁻⁴ cm²/s)(2.34 × 10⁻⁵) = 6.3 × 10⁻⁹ cm²/s.

In units suited to the film this is 631 nm²/ms, because 1 cm² = 10¹⁴ nm² and 1 s = 10³ ms. The lag is

t_L = (100 nm)²/(6 × 631 nm²/ms) = 2.6 ms.

A direct numerical integration of the diffusion equation, with the film divided into 100 cells and the late-time line extended back to the axis, also gives 2.6 ms.

The estimate is sensitive to the activation energy. If E changes by 0.05 eV while D0 is held fixed, the lag changes by the factor exp(0.05/0.1097) = 1.6. It becomes 1.7 ms for E = 1.12 eV and 4.2 ms for E = 1.22 eV. If instead D itself is well known near 1000 °C, a change of E in the fitted law must be offset by a change of D0, and the lag at this temperature moves much less. An error in D0 alone enters as 1/D0.

Temperature matters less over the range of a furnace's control error. Since t_L is proportional to exp(E/kT),

d(ln t_L)/dT = −E/(kT²) = −10.66/(1273 K) = −0.84 % per kelvin.

Ten kelvin therefore shift the lag by about 8 %: it is 2.9 ms at 990 °C and 2.4 ms at 1010 °C. Over a wider range the change is large. At 800 °C the same film has a lag of 19 ms, so "a few milliseconds" is a statement about temperatures near 1000 °C.

Thickness enters as a square. A silica membrane 1 mm thick is 10⁴ times thicker than the film, and its lag is 10⁸ times longer: 2.6 × 10⁵ s, or about 3 days. The short lag of the film comes from its thinness and not from fast diffusion.

**Solution of (c): a reacting far face**

Suppose that O2 is consumed at x = L at the rate k_r c(L), where k_r is a reaction velocity. The condition c(L) = 0 is replaced by

−D ∂c/∂x = k_r c at x = L.

The ratio b = k_r L/D compares the reaction with diffusion. A large b brings back the empty far face of part (a). A small b means that the reaction is slow and the steady concentration is almost uniform across the film.

The steady profile is again a straight line, but it no longer falls to zero. Write it as c_s = c0(1 − g x/L). Equating the diffusive flux D c0 g/L to the reaction rate k_r c0(1 − g) gives

g = b(1 − g), so g = b/(1 + b).

The steady flux is thus smaller than D c0/L by the factor g.

The deficit u = c_s − c obeys the diffusion equation with u(0,t) = 0 and −D ∂u/∂x = k_r u at x = L. It still dies out exponentially. To see this, multiply the diffusion equation by 2u and integrate over the film, by parts on the right:

d/dt ∫u² dx = −2D ∫(∂u/∂x)² dx − 2k_r u(L)².

Because u(0) = 0, the Schwarz inequality gives u(x)² ≤ x ∫(∂u/∂x)² dx, and hence ∫u² dx ≤ (L²/2) ∫(∂u/∂x)² dx. The right side above is therefore at most −(4D/L²) ∫u² dx, which forces exponential decay.

The time integral w can now be used as before. From D w″ = −c0(1 − g x/L) and w(0) = 0,

D w = a x − c0[x²/2 − g x³/(6L)].

Let M = −D w′(L) be the missing amount. The slope of this solution gives

M = c0 L(1 − g/2) − a.

The boundary condition, integrated over time, requires M = k_r w(L), which is

M = b[a − c0 L(1/2 − g/6)].

Insert a = c0 L(1 − g/2) − M from the first relation into the second:

M = b[c0 L(1 − g/2 − 1/2 + g/6) − M] = b[c0 L(1/2 − g/3) − M].

Collecting M gives M(1 + b) = b c0 L(1/2 − g/3), or

M = g c0 L(1/2 − g/3).

Division by the steady flux g D c0/L yields

t_L = (L²/D)(1/2 − g/3) = [L²/(6D)](3 − 2g) = [L²/(6D)](3 + b)/(1 + b).

For b → ∞ this returns L²/(6D). For b → 0 it tends to L²/(2D), three times as long. The missing amount and the steady flux both carry the factor g, which cancels in their ratio. What remains, 1/2 − g/3, grows from 1/6 to 1/2 as the reaction slows and g falls from 1 to 0, so the lag grows by at most a factor of three.

For dry oxidation near 1000 °C take the rough value D/k_r ≈ 80 nm. This is of the size quoted for (111) silicon; on (100) silicon the reaction is slower and the value is about 1.7 times larger. Values from 70 to 140 nm give lags from 4.8 to 5.7 ms, so the choice matters little here. Then b = 100/80 = 1.25, and

t_L = 2.64 ms × (4.25/2.25) = 5.0 ms.

The slow-reaction limit for this film is 7.9 ms. The reacting face roughly doubles the lag but leaves it at a few milliseconds.

**Does the oxide grow during the lag?**

Each O2 molecule that reacts with silicon makes one SiO2 unit. With a rough oxide density of 2.2 g/cm³ and a molar mass of 60.08 g/mol, the number of units per volume is N = 2.2 × 10²² cm⁻³. Take c0 ≈ 5 × 10¹⁶ cm⁻³ as the rough concentration of dissolved O2 at 760 Torr. The flux for an empty far face would be

D c0/L = (6.31 × 10⁻⁹)(5 × 10¹⁶)/10⁻⁵ = 3.2 × 10¹³ cm⁻² s⁻¹.

The finite reaction rate reduces it by g = 1.25/2.25 = 0.556. Dividing the reduced flux by N gives a growth speed of about 0.5 nm/min, or roughly two minutes for one further nanometre. At this speed the oxide would gain 4 × 10⁻⁵ nm in 5.0 ms. The true gain is smaller still, since the flux is below its steady value during the start-up.

The fixed thickness assumed above is thus well justified. The result also supports the approximation that the O2 profile is steady at every instant while the oxide grows. While the oxide gains one nanometre, about 25 000 lags go by, so the profile has ample time to adjust.

**A few cases**

All entries are for L = 100 nm and the same D0 and E. Unless stated otherwise, the far face is empty and there are no traps.

| Case | t_L (ms) |
|---|---|
| 900 °C | 6.6 |
| 1000 °C | 2.6 |
| 1100 °C | 1.2 |
| 1000 °C, reacting face, b = 1.25 | 5.0 |
| 1000 °C, reacting face, b → 0 | 7.9 |
| 1000 °C, traps, K = 1 | 5.3 |

The last row needs a short derivation. Suppose that O2 can also sit in immobile traps, with concentration m, and that it is exchanged at a rate r:

∂m/∂t = r(Kc − m), ∂c/∂t + ∂m/∂t = D ∂²c/∂x².

In equilibrium the traps hold K times the dissolved amount. If they start empty, the steady state contains (1 + K)c_s in total. Integrating the second equation over time then gives

D w″ = −(1 + K)c_s.

The source is multiplied by 1 + K, and so are w and the missing amount. The steady flux is unchanged, because traps in equilibrium with the dissolved O2 neither take up nor release O2 on balance. Hence the lag becomes (1 + K)L²/(6D), and the exchange rate r drops out of the final intercept. That intercept is reached only at times long compared with 1/r as well as with L²/D. If r is much smaller than D/L², the flux looks steady long before the traps have filled, and a line drawn at that stage meets the axis close to the untrapped lag L²/(6D). Numerical integration for K = 1 with r = 2D/L² and with r = 50D/L² agrees with this doubling to within 0.1 %. Traps that bind O2 irreversibly, or that become saturated, fall outside this linear result.

**The entrance face**

The solution assumed that the exposed face is at c0 from the start. This requires the gas to supply molecules much faster than the film carries them away. In a gas of pressure p and molecular mass m_g, the number density is p/kT, and the Maxwell distribution gives a mean one-way velocity contribution of √(kT/(2πm_g)). Their product is the rate of impacts per area:

Φ = p/√(2πm_g kT) = 1.3 × 10²³ cm⁻² s⁻¹

for O2 at 760 Torr and 1273 K. During the start-up the entrance takes in an extra c0 L/3, which equals 2J_s t_L, so the typical inward flux on the scale of the lag is a few times J_s. Relative to the impact rate,

J_s/Φ = 3.2 × 10¹³/(1.3 × 10²³) = 2.4 × 10⁻¹⁰.

The assumption holds if the probability that an impinging molecule enters the network is much larger than this. The estimate does not supply that probability. It shows only how small it would have to be before entry delayed the permeation.

**Comparison with a real oxidation**

The parameters are meant for dry thermal oxidation of silicon near 1000 °C. One check on them is the parabolic growth constant. When diffusion limits the growth, dL/dt = D c0/(N L), so L² increases at the rate 2D c0/N. The numbers above give 0.010 µm²/h, which is the right rough size for dry oxidation at this temperature. The check concerns the product D c0, whereas the lag of a given film with an empty far face depends on D alone: a diffusivity too high by a factor of two, paired with a solubility too low by the same factor, would pass it and still halve the lag. A thermal oxide may also differ from bulk fused silica, especially close to the silicon, and a lower D lengthens the lag. The lag is proportional to 1/D only if the far face is empty and D is lowered uniformly across the film. A thin slow layer at the silicon stores little O2 and acts much like a finite b, so it lengthens the lag far less. The assumption that oxidation plainly breaks is the empty far face, and correcting it moves the estimate from 2.6 to 5.0 ms. Finally, the sudden step in pressure is an idealization. Changing the gas in a furnace tube takes roughly seconds or longer, so the oxygen profile in the film would follow the slowly rising pressure, and a lag of milliseconds would be hidden in the changeover. The numerical output below lists the values used here.

Computed results

```
film thickness L: 100 nm
temperature: 1000 C = 1273.15 K
rough prefactor D0: 2.7e-04 cm2/s
rough activation energy E: 1.17 eV
thermal energy kT: 0.1097 eV
E/kT: 10.66
Boltzmann factor: 2.336e-05
diffusivity D: 6.31e-09 cm2/s = 631 nm2/ms
time lag, formula: 2.64 ms = 2.64e-03 s
time lag, simulated: 2.64 ms
flux / steady flux at 1 lag(s): 0.617
flux / steady flux at 3 lag(s): 0.986
lag if E = 1.12 eV, same D0: 1.68 ms
lag if E = 1.22 eV, same D0: 4.17 ms
lag at 800 C: 19.28 ms
lag at 900 C: 6.56 ms
lag at 990 C: 2.87 ms
lag at 1010 C: 2.43 ms
lag at 1100 C: 1.22 ms
lag of 1 mm membrane: 2.64e+05 s = 3.1 days
rough D/k_r: 80 nm
b = k_r L/D: 1.25
lag with reacting outlet: 4.99 ms
slow-reaction limit of lag: 7.93 ms
lag with traps, K = 1: 5.28 ms
rough dissolved O2 c0: 5e+16 cm^-3
rough oxide density: 2.2 g/cm3
SiO2 units per volume N: 2.21e+22 cm^-3
steady flux, zero outlet: 3.15e+13 cm^-2 s^-1
reacting / zero-outlet steady flux: 0.556
oxide growth speed: 0.48 nm/min
time to grow 1 nm: 126 s
growth during reacting-outlet lag: 4.0e-05 nm
implied parabolic constant: 0.0103 um2/h
gas pressure: 760 Torr
O2 impingement rate: 1.32e+23 cm^-2 s^-1
entry probability to be exceeded: 2.4e-10
```
